\section*{Random alloys with species-dependent hopping: the matrix CPA}

\textbf{Conventions.} Each site $i$ carries one orbital and one atom, of species $A$ with probability $x_A$ or $B$ with probability $x_B=1-x_A$, independently of the other sites. Spin is not counted. The Hamiltonian has site energies $e_A$ or $e_B$ and real, symmetric hopping $h_{ij}$, with $h_{ii}=0$. The resolvent is $G(z)=(z-H)^{-1}$ with $\mathrm{Im}\,z>0$, and a density of states is $-\mathrm{Im}\,G/\pi$ at $z=E+i0$. Superscripts $a,b,c$ run over $A,B$. Bold letters are $2\times2$ matrices in these species indices.

\subsection*{Problem 1. Move the disorder out of the hopping}

The hopping between sites $i$ and $j$ takes the value $h^{AA}_{ij}$, $h^{AB}_{ij}$, $h^{BA}_{ij}$ or $h^{BB}_{ij}$, according to the atoms at both ends. Find an equation of motion in which the hopping is nonrandom.

\paragraph{Solution.} Let $\eta_i^a=1$ if site $i$ holds species $a$, and $0$ otherwise. Then
\begin{equation}
\eta_i^a\eta_i^b=\delta_{ab}\,\eta_i^a,\qquad \sum_a\eta_i^a=1,\qquad
h_{ij}=\sum_{ab}\eta_i^a h^{ab}_{ij}\eta_j^b .
\end{equation}
The resolvent obeys $(z-e_i)G_{ij}=\delta_{ij}+\sum_k h_{ik}G_{kj}$. Define $G^{ab}_{ij}=\eta_i^aG_{ij}\eta_j^b$ and multiply by $\eta_i^a$ from the left and $\eta_j^b$ from the right. On the left side $\eta_i^a e_i=\eta_i^a e_a$. On the right side the projector at $i$ picks the first species index of the hopping, and the projector at $k$ is absorbed in $G_{kj}^{cb}$:
\begin{equation}
(z-e_a)G^{ab}_{ij}=\eta_i^a\Big[\delta_{ij}\delta_{ab}+\sum_{k,c}h^{ac}_{ik}G^{cb}_{kj}\Big].
\end{equation}
With the site-diagonal locator $\lambda_i^{ab}=\delta_{ab}\,\eta_i^a/(z-e_a)$ this reads
\begin{equation}
\mathbf G_{ij}=\boldsymbol\lambda_i\Big[\delta_{ij}\mathbf 1+\sum_k\mathbf h_{ik}\mathbf G_{kj}\Big].
\label{eom}
\end{equation}
The matrix $\mathbf h_{ik}$ holds all four hopping values and is the same in every configuration. All randomness sits in $\boldsymbol\lambda_i$. The original resolvent returns as $G_{ij}=\sum_{ab}G_{ij}^{ab}$. Since $\eta_i^A\eta_i^B=0$, the local block $\mathbf G_{ii}$ is diagonal in each configuration.

\subsection*{Problem 2. The CPA condition}

Replace every random locator by one nonrandom $2\times2$ matrix $\mathbf L(z)$. Fix $\mathbf L$ by the single-site condition: put one real atom into this medium, average its local block over the two species, and demand the local block of the medium.

\paragraph{Solution.} Iterating \eqref{eom} writes $\mathbf G_{ii}$ as a sum over walks from $i$ to $i$. Let $\boldsymbol\Delta$ be the sum over walks that leave $i$ and return to it without visiting $i$ in between, with the locators at both ends removed. It contains locators of other sites, so it does not depend on the locator at $i$. A site with locator $\boldsymbol\lambda$ therefore has the local block
\begin{equation}
\boldsymbol\lambda+\boldsymbol\lambda\boldsymbol\Delta\boldsymbol\lambda+\dots=(\mathbf 1-\boldsymbol\lambda\boldsymbol\Delta)^{-1}\boldsymbol\lambda .
\label{site}
\end{equation}
This form needs no inverse of $\boldsymbol\lambda$, which is singular for a real atom. For an $A$ atom $\boldsymbol\lambda=\mathrm{diag}\big(1/(z-e_A),0\big)$. Every term of the series begins and ends with $\boldsymbol\lambda$, so the $AA$ element alone survives, and the geometric series gives
\begin{equation}
\frac{1}{z-e_A}\,\frac{1}{1-\Delta^{AA}/(z-e_A)}=\frac{1}{z-e_A-\Delta^{AA}} .
\end{equation}
The $B$ atom gives the same with $A\to B$. Averaging with weights $x_A,x_B$ yields the medium's local block $\mathbf G$:
\begin{equation}
G^{aa}=\frac{x_a}{z-e_a-\Delta^{aa}},\qquad G^{AB}=G^{BA}=0 .
\label{cpa}
\end{equation}
For the medium itself \eqref{site} reads $\mathbf G=(\mathbf L^{-1}-\boldsymbol\Delta)^{-1}$, hence
\begin{equation}
\mathbf L^{-1}=\mathbf G^{-1}+\boldsymbol\Delta .
\label{loc}
\end{equation}
Since $\mathbf G$ is diagonal, $(\mathbf L^{-1})^{AB}=\Delta^{AB}$: the effective locator has off-diagonal elements whenever $\boldsymbol\Delta$ has them. The averaged density of states per site is $-\mathrm{Im}(G^{AA}+G^{BB})/\pi$.

\subsection*{Problem 3. Closure on the Bethe lattice}

Take a Bethe lattice with $Z$ neighbours per site and nearest-neighbour hopping $h^{ab}=t_{ab}/\sqrt Z$, with $t_{ab}=t_{ba}$ fixed as $Z\to\infty$. Find $\boldsymbol\Delta$, and check that the lattice returns a diagonal $\mathbf G$.

\paragraph{Solution.} On a tree, a walk that leaves $i$ through neighbour $j$ must come back through $j$. Between these two steps it moves on the branch of $j$ with $i$ removed, whose local block is $\mathbf G^{(i)}_{jj}$. Summing over neighbours,
\begin{equation}
\boldsymbol\Delta=Z\,\frac{\mathbf t}{\sqrt Z}\,\mathbf G^{(i)}_{jj}\,\frac{\mathbf t}{\sqrt Z}\;\longrightarrow\;\mathbf t\,\mathbf G\,\mathbf t .
\end{equation}
The limit holds because removing one of $Z$ neighbours changes $\boldsymbol\Delta$ at $j$ by a term of order $1/Z$. With $\mathbf G$ diagonal,
\begin{equation}
\Delta^{ab}=\sum_c t_{ac}G^{cc}t_{cb},\qquad \Delta^{aa}=\sum_b t_{ab}^2\,G^{bb}.
\label{bethe}
\end{equation}

\emph{Check by lattice inversion.} Write the hopping as $\mathbf t\otimes w$, where $w$ is the adjacency matrix divided by $\sqrt Z$. The tree argument for $w$ alone gives its local resolvent $u=1/(\varepsilon-u)$, whose spectral density is $n_0(\varepsilon)=\sqrt{4-\varepsilon^2}/(2\pi)$ on $[-2,2]$. The medium's local block is then the average of $(\mathbf L^{-1}-\mathbf t\varepsilon)^{-1}$ over $n_0$. Insert \eqref{loc} with $\boldsymbol\Delta=\mathbf{tGt}$ and set $\mathbf M=\mathbf G^{1/2}\mathbf t\,\mathbf G^{1/2}$:
\begin{equation}
\int_{-2}^{2}\! n_0\,(\mathbf G^{-1}+\mathbf{tGt}-\mathbf t\varepsilon)^{-1}d\varepsilon
=\mathbf G^{1/2}\Big[\int_{-2}^{2}\!\frac{n_0\,d\varepsilon}{\mathbf 1+\mathbf M^2-\mathbf M\varepsilon}\Big]\mathbf G^{1/2}=\mathbf G .
\label{semi}
\end{equation}
The bracket is the unit matrix when the eigenvalues $m$ of $\mathbf M$ satisfy $|m|<1$, which holds for large $|z|$ because $\mathbf G\to0$ there. Indeed $1/(1+m^2-m\varepsilon)=\sum_n m^nU_n(\varepsilon/2)$, with Chebyshev polynomials $U_n$ that are orthonormal under $n_0$, so the term $n=0$ gives 1 and the others vanish. The inversion thus reproduces both diagonal elements and the zero off-diagonal element.

\emph{Moments.} Put $G^{aa}=x_ag_a$, where $g_a$ is the resolvent at a site known to hold species $a$. At large $z$, $\Delta^{aa}=\sigma_a^2/z+O(z^{-2})$ with
\begin{equation}
\sigma_a^2=\sum_b x_bt_{ab}^2,\qquad
g_a=\frac1z+\frac{e_a}{z^2}+\frac{e_a^2+\sigma_a^2}{z^3}+\dots
\label{mom}
\end{equation}
The local density of species $a$ has mean $e_a$ and variance $\sigma_a^2$.

\subsection*{Problem 4. Singular hopping matrix: Shiba's scheme}

Let $\det\mathbf t=0$ with $t_{AA},t_{BB}\ne0$. Show that the matrix CPA reduces to one scalar CPA, for any lattice of equivalent sites with hopping $\mathbf t\otimes w$.

\paragraph{Solution.} A real symmetric singular $\mathbf t\neq0$ has the form $\pm\,\mathbf s\mathbf s^{T}$ with real $\mathbf s=(s_A,s_B)^T$. Absorb the sign in $w$. Then $h_{ij}=s_iw_{ij}s_j$ with $s_i=s_A$ or $s_B$, and
\begin{equation}
s_iG_{ij}s_j=\Big[\Big(\frac{z-e}{s^2}-w\Big)^{-1}\Big]_{ij},
\label{shiba}
\end{equation}
where $(z-e)/s^2$ is the diagonal matrix of $(z-e_i)/s_i^2$. The scaled resolvent has purely diagonal disorder.

The matrix theory finds the same. Every walk in $\boldsymbol\Delta$ starts and ends with a factor $\mathbf s\mathbf s^T$, so $\Delta^{ab}=s_as_bD$ with a scalar $D$. Let $\Gamma=\mathbf s^T\mathbf G\,\mathbf s$. From \eqref{cpa},
\begin{equation}
\Gamma=\sum_a s_a^2G^{aa}=\sum_a\frac{x_a}{(z-e_a)/s_a^2-D}.
\label{gam}
\end{equation}
The lattice supplies the second relation. With \eqref{loc} and the Sherman--Morrison formula,
\begin{equation}
\big[\mathbf G^{-1}+(D-\varepsilon)\mathbf s\mathbf s^T\big]^{-1}
=\mathbf G-\frac{(D-\varepsilon)\,\mathbf{Gs}\,\mathbf s^T\mathbf G}{1+(D-\varepsilon)\Gamma}.
\label{sm}
\end{equation}
Averaging over the local spectral density $n_0$ of $w$ must return $\mathbf G$. All matrix elements of this demand share one scalar factor, which must vanish:
\begin{equation}
\int\! n_0\frac{D-\varepsilon}{1+(D-\varepsilon)\Gamma}\,d\varepsilon=0
\;\Longleftrightarrow\;
\Gamma=\int\!\frac{n_0\,d\varepsilon}{\Gamma^{-1}+D-\varepsilon}.
\end{equation}
The equivalence uses $(D-\varepsilon)\Gamma=[1+(D-\varepsilon)\Gamma]-1$. Together with \eqref{gam} this is the ordinary scalar CPA for the random locators $s_a^2/(z-e_a)$ of \eqref{shiba}, which is Shiba's scheme. On the Bethe lattice \eqref{bethe} gives $D=\Gamma$, so \eqref{gam} closes by itself.

\subsection*{Problem 5. Solve at real energy with one unknown}

On the Bethe lattice let $S_{ab}=x_bt_{ab}^2$, all positive. Equations \eqref{cpa} and \eqref{bethe} become
\begin{equation}
\frac1{g_a}=z-e_a-\sum_bS_{ab}g_b .
\label{qve}
\end{equation}
Reduce them at $z=E$ to one real equation, and show which root is the physical one.

\paragraph{Solution.} Write $g_a=\rho_a-i\gamma_a$ with $\gamma_a>0$, and $r=\gamma_B/\gamma_A$. The imaginary part of \eqref{qve} is $\gamma_a/|g_a|^2=\sum_bS_{ab}\gamma_b$, so
\begin{equation}
|g_A|^2=\frac1{S_{AA}+S_{AB}r},\qquad |g_B|^2=\frac r{S_{BA}+S_{BB}r}.
\label{mod}
\end{equation}
The real part is $\rho_a/|g_a|^2=E-e_a-\sum_bS_{ab}\rho_b$. With \eqref{mod} it is linear in $\rho_A,\rho_B$:
\begin{align}
(2S_{AA}+S_{AB}r)\rho_A+S_{AB}\rho_B&=E-e_A,\nonumber\\
S_{BA}\rho_A+(2S_{BB}+S_{BA}/r)\rho_B&=E-e_B .
\label{lin}
\end{align}
Its determinant is $Q=4S_{AA}S_{BB}+2S_{AA}S_{BA}/r+2S_{AB}S_{BB}r>0$, so
\begin{align}
\rho_A&=\big[(E-e_A)(2S_{BB}+S_{BA}/r)-S_{AB}(E-e_B)\big]/Q,\nonumber\\
\rho_B&=\big[(E-e_B)(2S_{AA}+S_{AB}r)-S_{BA}(E-e_A)\big]/Q .
\end{align}
Now $\gamma_a^2=|g_a|^2-\rho_a^2$ is a function of $r$, and the definition of $r$ leaves
\begin{equation}
F(r)=\gamma_B^2(r)-r^2\gamma_A^2(r)=0 .
\label{F}
\end{equation}

\emph{Selection.} A root with $\gamma_A^2>0$ is the physical one. To prove this, let $g,g'$ solve \eqref{qve} at the same $z=E+i\eta$, $\eta\ge0$, both with positive $\gamma_a,\gamma_a'$. Their difference $d_a=g_a-g_a'$ obeys
\begin{equation}
d_a=g_ag_a'\sum_bS_{ab}d_b .
\end{equation}
The imaginary part of \eqref{qve} gives $|g_a|^2\sum_bS_{ab}\gamma_b\le\gamma_a$, and likewise for $g'$. Let $m=\max_a|d_a|/\sqrt{\gamma_a\gamma_a'}$. By the Cauchy--Schwarz inequality,
\begin{equation}
|d_a|\le m|g_ag_a'|\sum_bS_{ab}\sqrt{\gamma_b\gamma_b'}\le m\sqrt{\gamma_a\gamma_a'} .
\end{equation}
If $m>0$, the component $a$ that attains the maximum has equality throughout. Then all $d_b$ share one phase, and $g_ag_a'$ must be a positive number. Two numbers in the open lower half-plane have no positive product, so $m=0$ and the solution is unique.

For $\eta>0$ a solution exists by Brouwer's theorem, because $g_a\mapsto1/(z-e_a-\sum_bS_{ab}g_b)$ maps the set $\mathrm{Im}\,g_a\le0$, $|g_a|\le1/\eta$ into itself. The same estimate with $g'=g$ shows that \eqref{qve}, linearised about a solution with $\gamma_a>0$, is invertible. By the implicit function theorem the root at $\eta=0$ continues to small $\eta>0$, where it coincides with the unique solution. It is therefore the limit $z\to E+i0$.

\subsection*{Problem 6. A closed case: the centre of a symmetric alloy}

Let $x_A=x_B=1/2$, $t_{AA}=t_{BB}=t$, $t_{AB}=t'$, $e_A=\delta$, $e_B=-\delta$. Find the density of states at $E=0$.

\paragraph{Solution.} If $(g_A,g_B)$ solves \eqref{qve} at $E=0$, so does $(-g_B^*,-g_A^*)$. Uniqueness gives $g_B=-g_A^*$, hence $r=1$. Then \eqref{lin} yields $\rho_A=-\rho_B=-\delta/t^2$, and \eqref{mod} gives $|g_a|^2=2/(t^2+t'^2)$. The density per site is
\begin{equation}
n(0)=\frac1\pi\sqrt{\frac{2}{t^2+t'^2}-\frac{\delta^2}{t^4}},\qquad
\delta<\delta_c=t^2\sqrt{\frac{2}{t^2+t'^2}} .
\label{sym}
\end{equation}
For $\delta\ge\delta_c$ no solution with positive $\gamma_a$ exists. As $\eta\to0$ the $g_a$ stay bounded, since $|g_a|^2\le1/S_{aa}$, and their limits obey $\gamma_a=|g_a|^2\sum_bS_{ab}\gamma_b$. This makes $\gamma_A,\gamma_B$ both positive or both zero, so $n(0)=0$. At $t'=t$ the threshold is $\delta_c=t$. A larger $t'$ lowers it: hopping between unlike atoms helps to empty the centre.

\subsection*{Problem 7. A Cu--Au d-band model with independent A--B hopping}

Represent the d states of a random Cu--Au alloy by one orbital per site on the large-$Z$ Bethe lattice, with $A=\mathrm{Cu}$, $B=\mathrm{Au}$ and $x_{\mathrm{Cu}}=0.75$. The assumed site energies are $e_{\mathrm{Cu}}=0.5$ eV and $e_{\mathrm{Au}}=-0.5$ eV. The assumed hopping parameters are $t_{\mathrm{CuCu}}=0.6$ eV, $t_{\mathrm{AuAu}}=1.0$ eV and $t_{\mathrm{CuAu}}=0.9$ eV. Find the local densities of states, and compare them with those for hopping tied to the geometric mean.

\paragraph{Solution.} Here $\det\mathbf t=-0.210$ eV$^2$, so the scaling of Problem 4 does not apply and the matrix CPA is needed. The comparison case keeps all other parameters and sets $t_{\mathrm{CuAu}}=\sqrt{t_{\mathrm{CuCu}}t_{\mathrm{AuAu}}}=0.775$ eV, which makes $\det\mathbf t=0$.

\emph{Widths.} Equation \eqref{mom} gives the root-mean-square widths $\sigma_{\mathrm{Cu}}=0.687$ eV and $\sigma_{\mathrm{Au}}=0.926$ eV with independent hopping, against 0.648 eV and 0.837 eV with the geometric mean. The means stay at $e_{\mathrm{Cu}}$ and $e_{\mathrm{Au}}$.

\emph{Densities.} At each energy solve \eqref{F} for $r$, then form $n_a=\gamma_a/\pi$ and $n=x_{\mathrm{Cu}}n_{\mathrm{Cu}}+x_{\mathrm{Au}}n_{\mathrm{Au}}$. All roots used have $\gamma_{\mathrm{Cu}}^2>0$, so Problem 5 identifies them as the physical ones. Densities are in eV$^{-1}$ per orbital and spin.

\begin{center}
\begin{tabular}{llcccc}
$E$ (eV) & Cu--Au hopping & $r$ & $n_{\mathrm{Cu}}$ & $n_{\mathrm{Au}}$ & $n$\\
\hline
−1.0 & independent & 7.66 & 0.0722 & 0.553 & 0.193\\
−1.0 & geometric mean & 9.37 & 0.0614 & 0.575 & 0.190\\
0.2 & independent & 0.316 & 0.511 & 0.161 & 0.423\\
0.2 & geometric mean & 0.360 & 0.520 & 0.187 & 0.437\\
1.0 & independent & 0.320 & 0.507 & 0.162 & 0.420\\
1.0 & geometric mean & 0.289 & 0.522 & 0.151 & 0.429\\
\end{tabular}
\end{center}

At −1.0 eV the Au sites have the larger local density, and at 1.0 eV the Cu sites do. Raising the Cu--Au hopping from the geometric mean to its independent value lowers $n_{\mathrm{Au}}$ at −1.0 eV and 0.2 eV and raises it at 1.0 eV. The variance of the Au density grows by $x_{\mathrm{Cu}}(t_{\mathrm{CuAu}}^2-t_{\mathrm{CuCu}}t_{\mathrm{AuAu}})=0.158$ eV$^2$. This change is $-x_{\mathrm{Cu}}\det\mathbf t$. These numbers belong to the model with its assumed parameters.